**Ground level of an interdiffusing square well: numerical tests of the short-time law**

For a well of width L and depth V0 with constant carrier mass m, the program tests E = E0 + Sτ − Cτ^(3/2) + O(τ²), where τ is diffusivity times time. Here S = 2V0|ρ'(L/2)| and C = 16√2 mV0²ρ(L/2)/(3√π ħ²), with ρ the normalized initial ground-state density. For two different wells it asserts that S and C agree with values extrapolated from shooting solutions of the Schrödinger equation. Quadrature tests the wall density, its gradient, the first-order part of C and the integral used in second order. A random walk on fine layers reproduces the level shift in the diffused well to within 1 %, and a further assertion tests the √τ term caused by a curved band edge. For the 8 nm example the formula gives S = 18.42 meV/nm², and the solved shift at τ = 0.1 nm² is 1.66 meV against 1.84 meV from the linear term. Among the neglected effects that the program sizes, an assumed band-edge bowing fraction of 0.10 is the largest and lowers the shift by 25 %. The sign of this fraction is itself an assumption: a value of −0.10 would raise the shift by about as much.

## Check in Python

```python
"""
Ground level of a finite square well (width L, depth V0, constant mass m) whose
walls interdiffuse with diffusivity D for a time t. With s = sqrt(D t):
    E = E0 + S s^2 - C s^3 + O(s^4)
    S = 2 V0 |rho'(L/2)| = 8 kappa^2 E0 / (2 + kappa L)
    C = 16 sqrt(2) m V0^2 rho(L/2) / (3 sqrt(pi) hbar^2)
rho is the normalized initial density, kappa the initial decay constant.
A bowing fraction b of the band edge adds -2 sqrt(2/pi) b V0 rho(L/2) s.
Units inside the program: nm, eV, masses in electron masses.
"""
import cmath
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ive

# hbar^2 / (2 electron mass) in eV nm^2
H = const.hbar**2 / (2 * const.m_e) / const.e * 1e18


def square_level(L, V0, m, dm=0.0, gap=math.inf):
    """Ground level of the abrupt well; dm = barrier mass minus well mass."""
    def mismatch(E):
        mw = m * (1 + E / gap)
        mb = (m + dm) * (1 + (E - V0) / gap)
        k = math.sqrt(mw * E / H)
        kappa = math.sqrt(mb * max(V0 - E, 0.0) / H)
        return (k * mb * math.sin(k * L / 2)
                - kappa * mw * math.cos(k * L / 2))
    top = min(V0, H * math.pi**2 / (m * L**2))
    return brentq(mismatch, 1e-7, top, xtol=1e-15, rtol=1e-14)


def barrier_fraction(z, L, s):
    """Diffused barrier composition, 1 far outside and 0 deep inside."""
    return 1 - 0.5 * (math.erf((L / 2 - z) / (2 * s))
                      + math.erf((L / 2 + z) / (2 * s)))


def diffused_level(L, V0, m, s, bow=0.0, dm=0.0, gap=math.inf):
    """Even ground level of the diffused well by shooting from the centre."""
    E0 = square_level(L, V0, m, dm, gap)
    end = L / 2 + 12 * s

    def rhs(z, y, E):
        c = barrier_fraction(z, L, s)
        V = V0 * c * (1 - bow * (1 - c))
        mass = (m + dm * c) * (1 + (E - V) / gap)
        return (mass * y[1] / H, (V - E) * y[0])

    def mismatch(E):
        sol = solve_ivp(rhs, (0, end), (1.0, 0.0), method="DOP853",
                        args=(E,), rtol=1e-12, atol=1e-14, max_step=2 * s)
        psi, flux = sol.y[:, -1]
        mb = (m + dm) * (1 + (E - V0) / gap)
        return flux + math.sqrt(H * (V0 - E) / mb) * psi

    return brentq(mismatch, 0.5 * E0, min(2 * E0, 0.999 * V0),
                  xtol=1e-14, rtol=1e-13)


def level_shift(L, V0, m, s, **options):
    start = {key: val for key, val in options.items() if key != "bow"}
    return (diffused_level(L, V0, m, s, **options)
            - square_level(L, V0, m, **start))


def lattice_level(L, V0, m, s, layers):
    """Level when atoms hop between discrete layers (explicit random walk)."""
    a = L / layers
    hops = 2 * s**2 / a**2
    half = layers // 2
    j = np.arange(half + int(12 * s / a) + 3)
    i = np.arange(-half, half)
    V = V0 * (1 - ive(np.abs(j[:, None] - i[None, :]), hops).sum(axis=1))

    def mismatch(E):
        psi, dpsi = 1.0, 0.0
        for v in V:
            q = cmath.sqrt(m * (v - E) / H)
            ch, sh = cmath.cosh(q * a), cmath.sinh(q * a)
            psi, dpsi = ((ch * psi + sh / q * dpsi).real,
                         (q * sh * psi + ch * dpsi).real)
        return dpsi + math.sqrt(m * (V0 - E) / H) * psi

    E0 = square_level(L, V0, m)
    return brentq(mismatch, 0.5 * E0, min(2 * E0, 0.999 * V0), xtol=1e-14)


def derived(L, V0, m):
    """Closed formulas: E0, kappa, wall density, slope S, coefficient C."""
    E0 = square_level(L, V0, m)
    kappa = math.sqrt(m * (V0 - E0) / H)
    rho_wall = (E0 / V0) * 2 * kappa / (2 + kappa * L)
    S = 8 * kappa**2 * E0 / (2 + kappa * L)
    C = (8 * math.sqrt(2) * m * V0**2 * rho_wall
         / (3 * math.sqrt(math.pi) * H))
    return E0, kappa, rho_wall, S, C


def to_zero(f, s=0.04):
    """Limit s -> 0 of f(s), with the term linear in s removed."""
    return 2 * f[s / 2] - f[s]


steps = (0.04, 0.02)


def check_well(L, V0, m):
    E0, kappa, rho_wall, S, C = derived(L, V0, m)
    k = math.sqrt(m * E0 / H)

    # density from the wave function itself, normalized by quadrature
    def raw(z):
        if z < L / 2:
            return math.cos(k * z)**2
        return (math.cos(k * L / 2)**2
                * math.exp(-2 * kappa * (z - L / 2)))
    norm = 2 * (quad(raw, 0, L / 2)[0] + quad(raw, L / 2, L / 2 + 60)[0])
    h = 1e-6
    gradient = (raw(L / 2 + h) - raw(L / 2 - h)) / (2 * h * norm)
    assert abs(raw(L / 2) / norm / rho_wall - 1) < 1e-7
    assert abs(2 * V0 * abs(gradient) / S - 1) < 1e-5

    # first-order energy by quadrature: its cubic part is C / sqrt(2)
    def first_order(s):
        def integrand(x):
            return (-V0 * 0.5 * math.erfc(x / (2 * s))
                    * (raw(L / 2 + x) - raw(L / 2 - x)) / norm)
        return 2 * quad(integrand, 0, 14 * s, epsabs=0, epsrel=1e-11)[0]
    cubic1 = to_zero({s: (S * s**2 - first_order(s)) / s**3 for s in steps})
    assert abs(cubic1 * math.sqrt(2) / C - 1) < 0.01

    # full level from the Schroedinger equation; tolerances cover the
    # terms of relative order s^2 left after extrapolation
    shifts = {s: level_shift(L, V0, m, s) for s in steps}
    slope = to_zero({s: shifts[s] / s**2 for s in steps})
    cubic = to_zero({s: (S * s**2 - shifts[s]) / s**3 for s in steps})
    assert abs(slope / S - 1) < 2e-3
    assert abs(cubic / C - 1) < 0.01
    K2 = m * V0 / H
    s_star = 3 * math.sqrt(math.pi) * kappa / (2 * math.sqrt(2) * K2)
    assert abs(slope / cubic / s_star - 1) < 0.015
    return gradient, slope, cubic, cubic1, s_star, shifts


# Example: GaAs well in Al0.3Ga0.7As, rough typical parameters
L, V0, m = 8.0, 0.24, 0.067
x_al = 0.30
D_cm2, t = 1e-16, 10.0
D = D_cm2 * 1e14
tau = D * t
s = math.sqrt(tau)
bow = 0.10
dm = 0.083 * x_al
gap = 1.42
layers = 28
m_hole, V_hole = 0.35, 0.13

gradient, slope, cubic, cubic1, s_star, small = check_well(L, V0, m)
check_well(3.0, 0.40, m)
E0, kappa, rho_wall, S, C = derived(L, V0, m)


# second-order integral of the squared running integral of the wall change
def ierfc(y):
    return math.exp(-y * y) / math.sqrt(math.pi) - y * math.erfc(y)


W2 = 4 * quad(lambda y: ierfc(y)**2, 0, 8)[0]
assert abs(W2 / (4 * (math.sqrt(2) - 1) / (3 * math.sqrt(math.pi))) - 1) < 1e-7

# bowing gives a shift proportional to sqrt(D t)
bow_measured = to_zero({r: (level_shift(L, V0, m, r, bow=bow) - small[r]) / r
                        for r in steps})
bow_formula = -2 * math.sqrt(2 / math.pi) * bow * V0 * rho_wall
assert abs(bow_measured / bow_formula - 1) < 0.01

# explicit random walk on fine layers reproduces the diffused well
shift = level_shift(L, V0, m, s)
fine = lattice_level(L, V0, m, s, 200) - E0
assert abs(fine / shift - 1) < 0.01

print(f"Well width L = {L:.1f} nm, depth V0 = {V0:.3f} eV")
print(f"Electron mass m = {m:.3f} electron masses")
print(f"D = {D_cm2:.1e} cm2/s = {D:.3e} nm2/s, t = {t:.0f} s")
print(f"D t = {tau:.3f} nm2, sqrt(D t) = {s:.4f} nm")
print(f"Initial ground level E0 = {1e3*E0:.3f} meV")
print(f"Decay constant kappa = {kappa:.4f} 1/nm")
print(f"Wall density rho = {rho_wall:.5f} 1/nm")
print(f"Wall density gradient = {gradient:.5f} 1/nm2")
print(f"Slope S, formula = {1e3*S:.4f} meV/nm2")
print(f"Slope S, from solved levels = {1e3*slope:.4f} meV/nm2")
print(f"Initial rate S D = {1e3*S*D:.4f} meV/s")
print(f"C, formula = {1e3*C:.4f} meV/nm3")
print(f"C, from solved levels = {1e3*cubic:.4f} meV/nm3")
print(f"First-order part of C, quadrature = {1e3*cubic1:.4f} meV/nm3")
print(f"Length s* = S/C = {s_star:.4f} nm")
print(f"10 % departure (leading estimate): D t = {(0.1*s_star)**2:.4f} nm2,"
      f" t = {(0.1*s_star)**2/D:.2f} s")
print("Shift in meV: D t (nm2), solved, S term, S and C terms")
for value in (0.01, 0.03, 0.1, 0.3, 1.0):
    r = math.sqrt(value)
    solved = shift if value == 0.1 else level_shift(L, V0, m, r)
    print(f"  {value:5.2f}  {1e3*solved:8.4f}  {1e3*S*value:8.4f}"
          f"  {1e3*(S*value - C*r**3):8.4f}")

print("Neglected effects for the example anneal")
print(f"Reference shift, solved = {1e3*shift:.4f} meV")


def report(name, value):
    print(f"{name}: shift {1e3*value:.4f} meV,"
          f" change {100*(value/shift - 1):+.1f} %")


a = L / layers
report(f"Discrete layers of {a:.4f} nm",
       lattice_level(L, V0, m, s, layers) - E0)
report(f"Barrier mass {m+dm:.4f} electron masses",
       level_shift(L, V0, m, s, dm=dm))
report(f"Nonparabolic mass, gap {gap:.2f} eV",
       level_shift(L, V0, m, s, gap=gap))
report(f"Band-edge bowing fraction {bow:.2f}",
       level_shift(L, V0, m, s, bow=bow))
print(f"Bowing term, formula = {1e3*bow_formula*s:.4f} meV")
print(f"Bowing coefficient: formula {1e3*bow_formula:.4f},"
      f" solved {1e3*bow_measured:.4f} meV/nm")
t_bow = (bow_formula / S)**2 / D
print(f"Time when bowing and S terms are equal in size = {t_bow:.3f} s")
report(f"Walls smeared at start by s = {a:.4f} nm",
       diffused_level(L, V0, m, math.sqrt(tau + a**2))
       - diffused_level(L, V0, m, a))
hole = level_shift(L, V_hole, m_hole, s)
print(f"Heavy hole: mass {m_hole:.2f} electron masses,"
      f" depth {V_hole:.2f} eV")
print(f"Heavy-hole shift = {1e3*hole:.4f} meV")
print(f"Electron plus hole shift = {1e3*(shift+hole):.4f} meV")
print(f"Thermal energy at 300 K = {1e3*const.k*300/const.e:.2f} meV")
print("checks complete")
```

Output:

```
Well width L = 8.0 nm, depth V0 = 0.240 eV
Electron mass m = 0.067 electron masses
D = 1.0e-16 cm2/s = 1.000e-02 nm2/s, t = 10 s
D t = 0.100 nm2, sqrt(D t) = 0.3162 nm
Initial ground level E0 = 44.873 meV
Decay constant kappa = 0.5858 1/nm
Wall density rho = 0.03276 1/nm
Wall density gradient = -0.03838 1/nm2
Slope S, formula = 18.4231 meV/nm2
Slope S, from solved levels = 18.4194 meV/nm2
Initial rate S D = 0.1842 meV/s
C, formula = 7.0606 meV/nm3
C, from solved levels = 7.0598 meV/nm3
First-order part of C, quadrature = 4.9888 meV/nm3
Length s* = S/C = 2.6093 nm
10 % departure (leading estimate): D t = 0.0681 nm2, t = 6.81 s
Shift in meV: D t (nm2), solved, S term, S and C terms
   0.01    0.1776    0.1842    0.1772
   0.03    0.5200    0.5527    0.5160
   0.10    1.6618    1.8423    1.6190
   0.30    4.7199    5.5269    4.3668
   1.00   14.5655   18.4231   11.3625
Neglected effects for the example anneal
Reference shift, solved = 1.6618 meV
Discrete layers of 0.2857 nm: shift 1.6600 meV, change -0.1 %
Barrier mass 0.0919 electron masses: shift 1.6995 meV, change +2.3 %
Nonparabolic mass, gap 1.42 eV: shift 1.5988 meV, change -3.8 %
Band-edge bowing fraction 0.10: shift 1.2475 meV, change -24.9 %
Bowing term, formula = -0.3968 meV
Bowing coefficient: formula -1.2547, solved -1.2543 meV/nm
Time when bowing and S terms are equal in size = 0.464 s
Walls smeared at start by s = 0.2857 nm: shift 1.5673 meV, change -5.7 %
Heavy hole: mass 0.35 electron masses, depth 0.13 eV
Heavy-hole shift = 0.8046 meV
Electron plus hole shift = 2.4665 meV
Thermal energy at 300 K = 25.85 meV
checks complete
```
